# Transverse spin current and anomalous Hall effect in a d-wave altermagnet: verification in Python

```python
"""
Result under test: a two-sublattice d-wave altermagnet with rutile symmetry
 (1) carries, without spin-orbit coupling, a transverse spin current that
     reverses with the Neel vector n, while its anomalous Hall effect is zero;
 (2) with spin-orbit coupling has the Hall vector
     h = (s_yz, s_zx, s_xy) = a (n_y, n_x, 0) to first order, zero for n || z.
Hamiltonian (tau: sublattice, sigma: spin, k in inverse lattice constants):
 H = e0 + tx tau_x + tz tau_z + tau_y lambda.sigma + J tau_z n.sigma
 e0 = -2 T2 (cos kx + cos ky) - 2 T3 cos kz
 tx = -W cos(kx/2) cos(ky/2) cos(kz/2),   tz = D sin kx sin ky
 lambda_x =  LAM sin(kz/2) sin(kx/2) cos(ky/2)
 lambda_y = -LAM sin(kz/2) sin(ky/2) cos(kx/2)
 lambda_z =  lz cos(kx/2) cos(ky/2) cos(kz/2) (cos kx - cos ky), optional
Energies are in eV. GAMMA = hbar / relaxation time.
"""
import itertools
import numpy as np
from scipy.constants import e, hbar
from scipy.linalg import null_space
from scipy.special import expit

T2, T3, W, D, J, LAM = 0.1, 0.05, 0.8, 0.2, 0.4, 0.05
MU, KT, GAMMA = -0.6, 0.03, 0.02
A_LAT, C_LAT = 0.5e-9, 0.3e-9

S0 = np.eye(2, dtype=complex)
SX = np.array([[0, 1], [1, 0]], dtype=complex)
SY = np.array([[0, -1j], [1j, 0]])
SZ = np.diag([1.0 + 0j, -1.0])
PAULI = (SX, SY, SZ)
BASIS = np.array([np.kron(S0, S0), np.kron(SX, S0), np.kron(SZ, S0)]
                 + [np.kron(SY, s) for s in PAULI])
X_DIR, Y_DIR, Z_DIR = np.eye(3)


def hamiltonian(k, n, lam, lz=0.0, d=D):
    x, y, z = k.T
    cx, cy, cz = np.cos(k / 2).T
    sx, sy, sz = np.sin(k / 2).T
    coef = np.array([
        -2 * T2 * (np.cos(x) + np.cos(y)) - 2 * T3 * np.cos(z),
        -W * cx * cy * cz,
        d * np.sin(x) * np.sin(y),
        lam * sz * sx * cy,
        -lam * sz * sy * cx,
        lz * cx * cy * cz * (np.cos(x) - np.cos(y))])
    exchange = J * sum(n[i] * np.kron(SZ, PAULI[i]) for i in range(3))
    return np.tensordot(coef.T, BASIS, 1) + exchange


def gradient(k, i, *args):
    step = 1e-4 * np.eye(3)[i]
    return (hamiltonian(k + step, *args)
            - hamiltonian(k - step, *args)) / 2e-4


def half_grid(size):
    """Midpoint grid; H(-k) = H(k), so kz > 0 is enough."""
    axis = (np.arange(size) + 0.5) * 2 * np.pi / size - np.pi
    mesh = np.meshgrid(axis, axis, axis[size // 2:], indexing="ij")
    return np.stack([m.ravel() for m in mesh], axis=1)


def spectrum(k, *args):
    energy, vec = np.linalg.eigh(hamiltonian(k, *args))
    dag = vec.conj().transpose(0, 2, 1)
    vel = [dag @ gradient(k, i, *args) @ vec for i in range(3)]
    gap = energy[:, :, None] - energy[:, None, :]
    gap = np.where(np.abs(gap) > 1e-9, gap, np.inf)
    return energy, vel, gap


def band_curvature(k, i, j, *args):
    _, vel, gap = spectrum(k, *args)
    return -2 * np.sum(np.imag(vel[i] * vel[j].conj()) / gap**2, axis=2)


def hall_vector(n, lam, lz=0.0, d=D, size=40):
    """Minus the zone mean of sum_n f_n Omega_n, for yz, zx, xy."""
    energy, vel, gap = spectrum(half_grid(size), n, lam, lz, d)
    f = expit((MU - energy) / KT)
    weight = (f[:, :, None] - f[:, None, :]) / gap**2
    return np.array([
        np.mean(np.sum(weight * np.imag(vel[i] * vel[j].conj()), axis=(1, 2)))
        for i, j in ((1, 2), (2, 0), (0, 1))])


def first_order_hall(lam, d=D, size=40):
    """Closed-form coefficient a in h = a (n_y, n_x, 0)."""
    k = half_grid(size)
    x, y, z = k.T
    tx = -W * np.prod(np.cos(k / 2), axis=1)
    tz = d * np.sin(x) * np.sin(y)
    e0 = -2 * T2 * (np.cos(x) + np.cos(y)) - 2 * T3 * np.cos(z)
    total = 0.0
    for s in (1, -1):
        r = np.sqrt(tx**2 + (tz + s * J)**2)
        triple = W * lam / 8 * np.cos(y / 2)**2 * (
            J * (np.cos(x) - np.cos(z)) - s * tz * (np.cos(x) + np.cos(z)))
        df = expit((MU - e0 + r) / KT) - expit((MU - e0 - r) / KT)
        total -= np.mean(df * triple / (2 * r**3))
    return total


def drude(k, d=D, mu=MU, kt=KT):
    """Rows: spin along +n, -n. Columns: xx and xy means of -f' v v, filling."""
    x, y, z = k.T
    cx, cy, cz = np.cos(k / 2).T
    sx, sy, _ = np.sin(k / 2).T
    tx, tz = -W * cx * cy * cz, d * np.sin(x) * np.sin(y)
    e0 = -2 * T2 * (np.cos(x) + np.cos(y)) - 2 * T3 * np.cos(z)
    rows = []
    for s in (1, -1):
        row = np.zeros(3)
        zs = tz + s * J
        r = np.sqrt(tx**2 + zs**2)
        for nu in (1, -1):
            vx = 2 * T2 * np.sin(x) + nu * (
                tx * W * sx * cy * cz / 2 + zs * d * np.cos(x) * np.sin(y)) / r
            vy = 2 * T2 * np.sin(y) + nu * (
                tx * W * cx * sy * cz / 2 + zs * d * np.sin(x) * np.cos(y)) / r
            f = expit((mu - e0 - nu * r) / kt)
            fd = f * expit(-(mu - e0 - nu * r) / kt) / kt
            row += [np.mean(fd * vx * vx), np.mean(fd * vx * vy), np.mean(f)]
        rows.append(row)
    return np.array(rows)


# --- Symmetry of the Hamiltonian: g, sublattice sign, spin unitary ---
OPS = [
    (np.array([[0, -1, 0], [1, 0, 0], [0, 0, 1]]), -1,
     np.diag([np.exp(-1j * np.pi / 4), np.exp(1j * np.pi / 4)])),
    (np.diag([-1, 1, 1]), -1, SX),
    (np.array([[0, 1, 0], [1, 0, 0], [0, 0, 1]]), 1, (SX - SY) / np.sqrt(2)),
    (np.diag([1, 1, -1]), 1, SZ),
    (-np.eye(3, dtype=int), 1, S0)]
rng = np.random.default_rng(4)
k_test = rng.uniform(-3, 3, (20, 3))
n_test = np.array([0.48, 0.6, 0.64])
for g, swap, u_spin in OPS:
    axial = round(np.linalg.det(g)) * g
    u = np.kron(SX if swap < 0 else S0, u_spin)
    left = hamiltonian(k_test @ g.T, swap * axial @ n_test, 0.3, 0.2)
    right = u @ hamiltonian(k_test, n_test, 0.3, 0.2) @ u.conj().T
    assert np.allclose(left, right, atol=1e-12)
u_tr = np.kron(S0, 1j * SY)
assert np.allclose(hamiltonian(-k_test, -n_test, 0.3, 0.2),
                   u_tr @ hamiltonian(k_test, n_test, 0.3, 0.2).conj()
                   @ u_tr.conj().T, atol=1e-12)

# --- Allowed spin-orbit vectors on the 8 shortest bonds between sublattices, from all 24 unknowns ---
bonds = list(itertools.product((-1, 1), repeat=3))
rows = []
for g, swap, _ in OPS:
    axial = round(np.linalg.det(g)) * g
    for b, bond in enumerate(bonds):
        image = bonds.index(tuple(int(v) for v in g @ np.array(bond)))
        block = np.zeros((3, 24))
        block[:, 3 * image:3 * image + 3] += np.eye(3)
        block[:, 3 * b:3 * b + 3] -= swap * axial
        rows.append(block)
soc_space = null_space(np.vstack(rows))
model_soc = np.array([(-b[0] * b[2], b[1] * b[2], 0) for b in bonds]).ravel()
assert soc_space.shape[1] == 1
assert np.isclose(abs(soc_space[:, 0] @ model_soc),
                  np.linalg.norm(model_soc), atol=1e-10)

# --- Allowed linear relation between Hall vector and Neel vector ---
rows = []
for g, swap, _ in OPS:
    axial = round(np.linalg.det(g)) * g
    rows.append(np.kron(axial, np.eye(3)) - swap * np.kron(np.eye(3), axial.T))
hall_space = null_space(np.vstack(rows))
assert hall_space.shape[1] == 1
shape = hall_space[:, 0].reshape(3, 3)
shape = shape / shape[0, 1]
assert np.allclose(shape, [[0, 1, 0], [1, 0, 0], [0, 0, 0]], atol=1e-10)

# --- Spin conductivity against the displaced steady-state distribution ---
k_small = half_grid(24)
nodes, node_weights = np.polynomial.laguerre.laggauss(4)


def spin_levels(k, neel_sign, index):
    h = hamiltonian(k, neel_sign * Z_DIR, 0.0)
    return np.linalg.eigvalsh(h[:, index][:, :, index])


def steady_state_response(neel_sign, index):
    dy = 1e-4 * Y_DIR
    vy = (spin_levels(k_small + dy, neel_sign, index)
          - spin_levels(k_small - dy, neel_sign, index)) / 2e-4
    q, current = 0.002, 0.0
    for sign in (1, -1):
        for node, weight in zip(nodes, node_weights):
            levels = spin_levels(k_small - sign * q * node * X_DIR,
                                 neel_sign, index)
            f = expit((MU - levels) / KT)
            current += sign * weight * np.mean(np.sum(vy * f, axis=1))
    return current / (2 * q)


UP, DOWN = [0, 2], [1, 3]
reference = drude(k_small)
up_plus = steady_state_response(1, UP)
down_plus = steady_state_response(1, DOWN)
up_minus = steady_state_response(-1, UP)
assert np.isclose(up_plus, reference[0, 1], rtol=5e-3)
assert np.isclose(down_plus, -up_plus, rtol=1e-6)
assert np.isclose(up_minus, -up_plus, rtol=1e-6)

# --- Small pocket at the zone centre ---
axis = np.linspace(-0.3, 0.3, 61)
pocket_k = np.stack([m.ravel() for m in np.meshgrid(axis, axis, axis)], axis=1)
r0 = np.hypot(W, J)
bottom = -4 * T2 - 2 * T3 - r0
pocket = drude(pocket_k, mu=bottom, kt=5e-4)
pocket_ratio = (pocket[0, 1] - pocket[1, 1]) / (pocket[0, 0] + pocket[1, 0])
pocket_formula = -(J * D / r0) / (2 * T2 + W**2 / (4 * r0))
assert np.isclose(pocket_ratio, pocket_formula, rtol=0.01)

# --- Anomalous velocity from slow Schroedinger evolution (hbar = 1) ---
k_end = np.array([[1.1, 0.8, 0.9]])
strong = (n_test, 0.3, 0.3)


def driven_velocity(sign, rate=2e-5, duration=1500.0, dt=0.1):
    t = (np.arange(round(duration / dt)) + 0.5) * dt
    moved = rate * (t / 2 - duration * np.sin(np.pi * t / duration)
                    / (2 * np.pi))
    start = k_end - sign * rate * duration / 2 * X_DIR
    path = start + sign * moved[:, None] * X_DIR
    levels, vec = np.linalg.eigh(hamiltonian(path, *strong))
    phase = np.exp(-1j * levels * dt)
    dag = vec.conj().transpose(0, 2, 1)
    psi = np.linalg.eigh(hamiltonian(start, *strong))[1][0][:, 0]
    for v, p, vd in zip(vec, phase, dag):
        psi = v @ (p * (vd @ psi))
    return np.real(psi.conj() @ gradient(k_end, 2, *strong)[0] @ psi) / rate


velocity_slope = (driven_velocity(1) - driven_velocity(-1)) / 2
curvature_zx = band_curvature(k_end, 2, 0, *strong)[0, 0]
assert np.isclose(velocity_slope, -curvature_zx, rtol=0.02)

# --- Hall effect: zeros, first-order law, directions ---
for i, j in ((1, 2), (2, 0), (0, 1)):
    assert np.max(np.abs(band_curvature(k_test, i, j, n_test, 0.0))) < 1e-7
h_no_soc = hall_vector(X_DIR, 0.0)
h_z = hall_vector(Z_DIR, LAM, lz=LAM)
assert np.max(np.abs(h_no_soc)) < 1e-7
assert np.max(np.abs(h_z)) < 1e-7

weak = 0.005
a_weak = first_order_hall(weak)
h_weak = hall_vector(X_DIR, weak)
assert np.isclose(h_weak[1], a_weak, rtol=0.03)
n_tilt = np.array([2.0, 1.0, 2.0]) / 3
h_tilt = hall_vector(n_tilt, weak)
assert np.allclose(h_tilt, a_weak * np.array([n_tilt[1], n_tilt[0], 0]),
                   atol=0.1 * abs(a_weak))
a_weak_d0 = first_order_hall(weak, d=0.0)
h_weak_d0 = hall_vector(X_DIR, weak, d=0.0)
assert np.isclose(h_weak_d0[1], a_weak_d0, rtol=0.05)

h_x = hall_vector(X_DIR, LAM)
h_y = hall_vector(Y_DIR, LAM)
h_110 = hall_vector((X_DIR + Y_DIR) / np.sqrt(2), LAM)
assert abs(h_x[1]) > 1e-4 and max(abs(h_x[0]), abs(h_x[2])) < 1e-7
assert abs(h_y[0] - h_x[1]) < 1e-7 and max(abs(h_y[1]), abs(h_y[2])) < 1e-7
assert abs(h_110[0] - h_110[1]) < 1e-7 and abs(h_110[2]) < 1e-7
assert abs(h_110[0]) > 1e-4
h_fine = hall_vector(X_DIR, LAM, size=56)
assert np.isclose(h_fine[1], h_x[1], rtol=0.03)

# --- Worked example ---
main = drude(half_grid(80))
main_d0 = drude(half_grid(80), d=0.0)
unit_c = e**2 / (hbar * C_LAT) / 100
unit_a = e**2 / (hbar * A_LAT) / 100
hall_units = np.array([unit_a, unit_a, unit_c])
sigma_charge = unit_c * (main[0, 0] + main[1, 0]) / GAMMA
sigma_spin = unit_c * (main[0, 1] - main[1, 1]) / GAMMA
ratio = sigma_spin / sigma_charge
assert abs(ratio) > 0.02
assert abs(main_d0[0, 1]) < 1e-10


def show(label, h):
    values = h * hall_units
    values = np.where(np.abs(values) < 5e-4, 0.0, values)
    print(f"{label}: " + ", ".join(f"{v:.3f}" for v in values) + " S/cm")


print(f"T2, T3, W = {T2}, {T3}, {W} eV")
print(f"D, J, LAM = {D}, {J}, {LAM} eV")
print(f"mu, kT, hbar/tau = {MU}, {KT}, {GAMMA} eV")
print(f"a, c = {A_LAT * 1e9:.1f}, {C_LAT * 1e9:.1f} nm")
print(f"relaxation time = {hbar / (GAMMA * e) * 1e15:.1f} fs")
print(f"electrons per cell (of 4) = {main[:, 2].sum():.3f}")
print(f"e^2/(hbar a) = {unit_a:.1f} S/cm")
print(f"e^2/(hbar c) = {unit_c:.1f} S/cm")
print("Without spin-orbit coupling:")
print(f"sigma_xx, spin up = {unit_c * main[0, 0] / GAMMA:.1f} S/cm")
print(f"sigma_xx, spin down = {unit_c * main[1, 0] / GAMMA:.1f} S/cm")
print(f"sigma_xy, spin up = {unit_c * main[0, 1] / GAMMA:.1f} S/cm")
print(f"sigma_xy, spin down = {unit_c * main[1, 1] / GAMMA:.1f} S/cm")
print(f"charge sigma_xx = {sigma_charge:.1f} S/cm")
print(f"spin sigma_xy (up - down) = {sigma_spin:.1f} S/cm")
print(f"spin/charge ratio = {ratio:.4f}")
print(f"zone-centre pocket ratio, summed = {pocket_ratio:.4f}")
print(f"zone-centre pocket ratio, formula = {pocket_formula:.4f}")
print(f"largest |h| without SOC = {np.max(np.abs(h_no_soc * hall_units)):.1e} S/cm")
print("Hall vector (yz, zx, xy) with spin-orbit coupling:")
show("n along z (lambda_z = 0.05 eV added)", h_z)
show("n along x", h_x)
show("n along y", h_y)
show("n along [110]", h_110)
print(f"n along x, zx on finer grid = {h_fine[1] * unit_a:.3f} S/cm")
print(f"first-order a = {first_order_hall(LAM) * unit_a:.3f} S/cm")
print(f"first-order a at D = 0 = {first_order_hall(LAM, d=0.0) * unit_a:.3f} S/cm")
print(f"Weak coupling, LAM = {weak} eV:")
print(f"n along x, zx, full = {h_weak[1] * unit_a:.4f} S/cm")
print(f"n along x, zx, first order = {a_weak * unit_a:.4f} S/cm")
print(f"same at D = 0, full = {h_weak_d0[1] * unit_a:.4f} S/cm")
print(f"same at D = 0, first order = {a_weak_d0 * unit_a:.4f} S/cm")
show("n = (2,1,2)/3", h_tilt)
print(f"strong coupling, driven velocity slope = {velocity_slope:.5f} (dimensionless k, eV)")
print(f"strong coupling, minus Berry curvature zx = {-curvature_zx:.5f} (dimensionless k)")
print("finished without a failed check")
```

Printed output:

```
T2, T3, W = 0.1, 0.05, 0.8 eV
D, J, LAM = 0.2, 0.4, 0.05 eV
mu, kT, hbar/tau = -0.6, 0.03, 0.02 eV
a, c = 0.5, 0.3 nm
relaxation time = 32.9 fs
electrons per cell (of 4) = 0.651
e^2/(hbar a) = 4868.3 S/cm
e^2/(hbar c) = 8113.8 S/cm
Without spin-orbit coupling:
sigma_xx, spin up = 24137.1 S/cm
sigma_xx, spin down = 24137.1 S/cm
sigma_xy, spin up = -6597.1 S/cm
sigma_xy, spin down = 6597.1 S/cm
charge sigma_xx = 48274.2 S/cm
spin sigma_xy (up - down) = -13194.1 S/cm
spin/charge ratio = -0.2733
zone-centre pocket ratio, summed = -0.2363
zone-centre pocket ratio, formula = -0.2361
largest |h| without SOC = 0.0e+00 S/cm
Hall vector (yz, zx, xy) with spin-orbit coupling:
n along z (lambda_z = 0.05 eV added): 0.000, 0.000, 0.000 S/cm
n along x: 0.000, -6.218, 0.000 S/cm
n along y: -6.218, 0.000, 0.000 S/cm
n along [110]: -4.393, -4.393, 0.000 S/cm
n along x, zx on finer grid = -6.218 S/cm
first-order a = -6.226 S/cm
first-order a at D = 0 = -6.039 S/cm
Weak coupling, LAM = 0.005 eV:
n along x, zx, full = -0.6226 S/cm
n along x, zx, first order = -0.6226 S/cm
same at D = 0, full = -0.6039 S/cm
same at D = 0, first order = -0.6039 S/cm
n = (2,1,2)/3: -0.208, -0.415, 0.000 S/cm
strong coupling, driven velocity slope = 0.19592 (dimensionless k, eV)
strong coupling, minus Berry curvature zx = 0.19595 (dimensionless k)
finished without a failed check
```
